# Water penetration into dry silica with concentration-proportional diffusivity

**Question**

I am modelling water entering dry fused silica from steam. The surface concentration is fixed at $C_s$, and I was told to take the diffusivity proportional to the local total water concentration:

$$
\frac{\partial C}{\partial t}=\frac{\partial}{\partial x}\left(D\frac{\partial C}{\partial x}\right),\qquad D=D_s\frac{C}{C_s},\qquad C(0,t)=C_s,\quad C(x,0)=0 .
$$

With $u=C/C_s$ and $\eta=x/\sqrt{D_st}$ I get an ordinary differential equation, but I don't know the slope at the surface, and the equation becomes singular where $u=0$. Is there really a sharp front? If so, where is it, and how is the number found without guessing? I would also like to know why $D$ should be proportional to $C$, and what survives in a real plate, say 1 mm thick, after an hour at 1000 °C.

**Answer**

There is a definite edge, beyond which this model has no water, but the concentration does not jump there. It falls continuously to zero with a finite slope, and it is the slope that jumps. The singular point is the useful place to start, because the slope is known there.

**Where the diffusivity law comes from**

Dissolved water molecules react with the network,

$$
\mathrm{H_2O}+\mathrm{Si{-}O{-}Si}\rightleftharpoons 2\,\mathrm{SiOH}.
$$

Let $C_m$ be the concentration of molecules and $n_O$ that of network oxygen. Assume that the molecules move with constant diffusivity $D_m$, that OH is immobile, and that the reaction is in local equilibrium:

$$
[\mathrm{OH}]^2=K n_O C_m .
$$

Two OH groups hold one molecule's worth of water, so the total, counted as H2O, is $C=C_m+[\mathrm{OH}]/2$. If OH dominates, $[\mathrm{OH}]\approx2C$ and $C_m\approx4C^2/(Kn_O)$. Only molecules carry flux:

$$
J=-D_m\frac{\partial C_m}{\partial x}
=-\frac{8D_mC}{Kn_O}\frac{\partial C}{\partial x}.
$$

The factor before the gradient is the diffusivity of total water, and it is proportional to $C$. Physically, a smaller fraction of the water is mobile where there is less water.

**The similarity equation**

Since $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/\sqrt{D_st}$, the two sides of the diffusion equation, divided by $C_s$, become $-(\eta/2t)u'$ and $(uu')'/t$. Hence

$$
(uu')'+\frac{\eta}{2}u'=0,\qquad u(0)=1. \tag{1}
$$

I look for a solution that is positive up to some $\eta_f$ and zero beyond it. The concentration cannot jump there, because the flux is proportional to $-\partial(u^2)/\partial x$, which would be infinite at a jump. So $u$ vanishes at $\eta_f$. With no jump in concentration, conservation of water makes the flux continuous across the moving edge, so $uu'$ vanishes there too. Integrate (1) from $\eta$ to $\eta_f$, using integration by parts on the second term:

$$
-u(\eta)u'(\eta)=-\frac12\int_\eta^{\eta_f}\eta'u'(\eta')\,d\eta'
=\frac12\left[\eta u(\eta)+\int_\eta^{\eta_f}u\,d\eta'\right]. \tag{2}
$$

The right side is positive, so $u$ decreases with depth. Divide by $u(\eta)$. Because $u$ decreases, the integral is at most $(\eta_f-\eta)u(\eta)$, and its contribution vanishes as $\eta\to\eta_f$. What remains is

$$
u'(\eta_f^-)=-\frac{\eta_f}{2}. \tag{3}
$$

This has a direct meaning. The mean velocity of the water is $J/C=-D_s\,\partial u/\partial x$. At the edge it equals $(\eta_f/2)\sqrt{D_s/t}$, which is the speed $dx_f/dt$ of $x_f=\eta_f\sqrt{D_st}$. The edge moves with the water that forms it.

**Removing the unknown position**

Set $s=\eta/\eta_f$ and $u=\eta_f^2g(s)$. Then $u'=\eta_fg'$, and both terms in (1) carry the same factor $\eta_f^2$, which cancels:

$$
(gg')'+\frac{s}{2}g'=0,\qquad g(1)=0,\qquad g'(1)=-\frac12. \tag{4}
$$

No unknown is left. One integration from the edge to the surface gives $g(0)$, and the condition $u(0)=1$ then gives

$$
\eta_f=\frac1{\sqrt{g(0)}}. \tag{5}
$$

The integration does not meet another zero of $g$ on the way. With $P=gg'$, equation (4) reads $P'=-(s/2g)P$, so $P$ cannot change sign while $g>0$. It is negative just inside the edge; therefore $g$ keeps rising toward the surface.

**The number from a series**

Let $z=1-s$ and $g=\sum_{n\ge1}a_nz^n$. Since $d/ds=-d/dz$ and $gg_z=\tfrac12(g^2)_z$, equation (4) becomes

$$
(g^2)_{zz}=(1-z)g_z .
$$

The coefficient of $z^n$ on each side gives

$$
(n+2)(n+1)\sum_{i=1}^{n+1}a_ia_{n+2-i}=(n+1)a_{n+1}-na_n .
$$

For $n=0$ this is $2a_1^2=a_1$, whose nonzero root is $a_1=\tfrac12$, in agreement with (3). For $n\ge1$ the two end terms of the sum together equal $2a_1a_{n+1}=a_{n+1}$. Moving them to the other side leaves

$$
(n+1)^2a_{n+1}=-na_n-(n+2)(n+1)\sum_{i=2}^{n}a_ia_{n+2-i}, \tag{6}
$$

where the sum is empty for $n=1$. Step by step:

$$
\begin{aligned}
4a_2&=-\tfrac12 &&\Rightarrow\quad a_2=-\tfrac18,\\
9a_3&=\tfrac14-\tfrac{12}{64}=\tfrac1{16} &&\Rightarrow\quad a_3=\tfrac1{144},\\
16a_4&=-\tfrac3{144}+\tfrac5{144}=\tfrac1{72} &&\Rightarrow\quad a_4=\tfrac1{1152}.
\end{aligned}
$$

The surface is at $z=1$, so $g(0)=\sum a_n$. Three terms give $\eta_f=1.6181$, four give $1.6162$, and forty give $g(0)=0.382869$ and

$$
\boxed{x_f=\eta_f\sqrt{D_st},\qquad \eta_f=1.6161}
$$

**Why the series may be trusted at the surface**

For $n\ge4$, separate from the sum in (6) the two terms that contain $a_2=-1/8$:

$$
a_{n+1}=c_na_n-\frac{n+2}{n+1}\sum_{i=3}^{n-1}a_ia_{n+2-i},\qquad
c_n=\frac{n^2-n+2}{4(n+1)^2},
$$

with $0<c_n<\tfrac14$. I claim that $|a_n|\le0.3\,(0.6)^n/n^2$ for $n\ge3$. The values of $a_3$ and $a_4$ satisfy it: $0.00694\le0.0072$ and $0.00087\le0.0024$. Suppose it holds from 3 to $n$, and write $m=n+2$. From

$$
\frac1{i^2(m-i)^2}=\frac1{m^2}\left(\frac1i+\frac1{m-i}\right)^2
\le\frac2{m^2}\left(\frac1{i^2}+\frac1{(m-i)^2}\right),
$$

the sum of the left side over $i=3,\dots,n-1$ is at most $(4/m^2)(\pi^2/6-5/4)<1.58/m^2$. The ratio of $|a_{n+1}|$ to its claimed bound is then at most

$$
\frac{1}{4(0.6)}\left(\frac{n+1}{n}\right)^2+1.58(0.3)(0.6)\frac{n+1}{n+2}
<0.652+0.285<1 ,
$$

where the first term is largest at $n=4$. This completes the induction. The series converges at $z=1$, and the terms omitted after $n=40$ add up to less than $4\times10^{-13}$.

**Could another solution have no edge?**

Not among nonnegative, bounded weak solutions with finite total water and a square-integrable $\partial(u^2)/\partial x$ over the space-time region considered. Take two of them, $u_1$ and $u_2$, with the same data, and define $w=u_1-u_2$ and $W=u_1^2-u_2^2$. Subtracting their equations gives $w_t=(D_s/2)W_{xx}$. Multiply by $\phi=\int_t^TW\,dt'$, which vanishes at $t=T$ and at the surface, and integrate over $x$ and $t$. Since $\phi_t=-W$ and $w=0$ initially, the left side becomes $\iint wW\,dx\,dt$. On the right, integration by parts in $x$ and the relation $W_x=-\partial_t\phi_x$ give

$$
-\frac{D_s}{2}\iint W_x\phi_x\,dx\,dt
=\frac{D_s}{4}\int\big[\phi_x^2\big]_{t=0}^{t=T}dx
=-\frac{D_s}{4}\int\phi_x(x,0)^2\,dx .
$$

Therefore

$$
\iint wW\,dx\,dt+\frac{D_s}{4}\int\phi_x(x,0)^2\,dx=0 .
$$

Both terms are nonnegative, because $wW=(u_1-u_2)^2(u_1+u_2)$. Each must vanish, so the solutions coincide. The solution with an edge, continued by zero, belongs to this class and is the one selected.

A direct time integration agrees. I divided $0\le x\le2\sqrt{D_st}$, with $t$ the final time, into 500 cells and started from dry glass, without assuming similarity or an edge. The depth where $u=0.001$ came out at $1.6158\sqrt{D_st}$, against $1.6149\sqrt{D_st}$ for that level in the similarity solution. The excess of 0.0009 is less than the cell width of 0.004 and comes from interpolating between cells across the corner at the edge. This depth grew by a factor 1.997 when the time grew fourfold, and the profile differed from the series by at most 0.00011 in $u$.

**How much water enters**

The uptake per unit area is $M=C_s\sqrt{D_st}\,I$ with $I=\int_0^{\eta_f}u\,d\eta$. Equation (2) at $\eta=0$ gives $-u'(0)=I/2$. The series gives $u'(0)=-\eta_f\sum na_n=-0.4437$, so

$$
M=0.8875\,C_s\sqrt{D_st}.
$$

There is also a check that needs no series. Multiply (1) by $\eta$ and integrate by parts. The first term gives $-\int uu'\,d\eta=\tfrac12$, and the second gives $-\int\eta u\,d\eta$. Hence $\int\eta u\,d\eta=\tfrac12$; the time integration gives 0.50000.

For contrast, let $D=D_s$ everywhere, with the same $D_s$ and $C_s$. The equation is then $u''+(\eta/2)u'=0$, solved by $u=\operatorname{erfc}(\eta/2)$, which is positive at every depth. At $\eta=1.616$ it still equals 0.253. The edge comes from the vanishing of $D$ with $C$, not from the fixed surface concentration.

**One hour at 1000 °C**

As rough typical values for silica in steam near atmospheric pressure, take $D_s=7\times10^{-10}$ cm²/s and $C_s=3\times10^{19}$ cm⁻³, which corresponds to about 770 ppm OH by mass. Then

$$
\sqrt{D_st}=\sqrt{(7\times10^{-10})(3600)}\ \text{cm}=15.9\ \mu\text{m},
$$

$$
x_f=1.616\times15.87\ \mu\text{m}=25.7\ \mu\text{m}.
$$

The edge is then advancing at $x_f/(2t)=12.8$ µm/h, and the uptake through one face is

$$
M=0.8875(3\times10^{19})(1.587\times10^{-3})
=4.2\times10^{16}\ \text{cm}^{-2}.
$$

At depths of 5, 10, 15, 20 and 25 µm, $C/C_s$ is 0.85, 0.68, 0.49, 0.27 and 0.03. The profile is nearly a ramp that steepens toward the edge, not a step.

In a plate 1 mm thick with both faces exposed, the edges meet when $x_f=500$ µm, after about 380 h. Until then each half behaves as a half-space in this model.

**What blurs or moves the edge**

*Molecules in the total.* Let $f=C_m/C$ at the surface. Without neglecting $C_m$, equilibrium gives

$$
\frac{f}{(1-f)^2}=\frac{4C_s}{Kn_O}.
$$

With a rough $K=0.2$ and $n_O\approx4.4\times10^{22}$ cm⁻³, $f=1.3\%$. Since $C-C_m\propto\sqrt{C_m}$, differentiation gives $dC/dC_m=1+(1-f)/(2f)=(1+f)/(2f)$ at the surface. Hence $D_m=D_s(1+f)/(2f)=2.7\times10^{-8}$ cm²/s. With $D_s$ and $C_s$ held fixed, the corrected diffusivity moves the edge to 25.9 µm, about 1% deeper. It remains an edge, because $D$ still vanishes in proportion to $C$ at low concentration.

*Finite reaction rate.* If a molecule survives for a mean time $\tau$ before reacting, some molecules pass the ideal edge before they react, and they leave OH beyond it. Far enough ahead, the reverse reaction is negligible and the advance of the front during $\tau$ is small compared with the tail length. Diffusion then balances capture:

$$
D_m\frac{\partial^2C_m}{\partial x^2}=\frac{C_m}{\tau}
\quad\Rightarrow\quad C_m\propto e^{-x/\ell},\qquad \ell=\sqrt{D_m\tau}.
$$

I have no firm value for $\tau$; an assumed 1 s gives $\ell=1.64$ µm. A calculation with mobile molecules, immobile OH and both reaction directions, at fixed molecular concentration on the surface, gave a tail length of 1.635 µm. At the ideal edge, $C/C_s$ was 0.042 instead of zero. About 0.014 of this belongs to the 0.27 µm shift from the molecular share, as the edge slope $0.808/(15.9\ \mu\text{m})$ shows; the rest comes from the finite rate. The depth at which $C/C_s=0.1$ moved only from 23.65 to 23.71 µm, because two shifts largely cancel: the molecular share moves it about 0.22 µm deeper, and the finite rate brings it back by about 0.16 µm.

The same calculation tests the local-equilibrium step behind the diffusivity law, though not the assumed reaction and mobilities themselves. With $\tau=0.04$ s, the total fell to half its surface value at 14.73 µm, against 14.74 µm from the local-equilibrium equation with the molecular share included.

The edge is a good description when $x_f\gg\ell$. For $\tau=1$ s, the two lengths are equal after about 15 s, so the formula should be used only for much longer times. The surface needs time as well: with its molecular concentration held fixed, its OH builds up over a time of order $\tau(1-f)/f\approx75$ s, and until then the total there is below $C_s$. Since $\ell$ is larger than 1 µm here, the formula should not be applied with these numbers to an oxide film 1 µm thick.

*Water already in the glass.* Any residual water makes $D$ nonzero ahead of the front, and the strict edge disappears. With a uniform initial concentration of $0.01C_s$, about 8 ppm OH, the depth where $C/C_s=0.05$ moves from 24.7 to 25.2 µm, or 2%.

*Temperature.* Depth varies as $\sqrt{D_s}$. With a rough activation energy of 0.8 eV and $C_s$ held fixed, an error of +10 K increases it by 2.9%.

**Beside a real plate**

The inputs are rough figures for fused silica in steam, not data for a particular glass. The uncertainty in $D_s$ can outweigh the corrections above: a factor of two changes the depth by a factor of 1.41. One part of it has a known sign. A diffusivity $D$ fitted to measured uptake with a constant-$D$ law gives $M=(2/\sqrt\pi)\,C_s\sqrt{Dt}=1.128\,C_s\sqrt{Dt}$, so the same uptake needs $D_s=(1.128/0.8875)^2D=1.62\,D$. The figure $7\times10^{-10}$ cm²/s is close to such effective values for 1000 °C; read that way, $D_s\approx1.1\times10^{-9}$ cm²/s and the edge lies near 33 µm. A real plate may also start with some water, contrary to the assumption of perfect dryness. For up to about 8 ppm of OH, the depth where $C/C_s=0.05$ shifts by no more than about the 2% just given, but a glass that starts with hundreds of ppm needs a new calculation with that initial concentration. Stress, swelling, crystallization and a surface solubility that drifts with time are also left out, and I have not sized them. For this example, roughly 26 to 33 µm is a reasonable model depth, while the last few percent of $C_s$ near the edge should not be read as a literal boundary. The main values are in the numerical output below.

## Values computed for the example and the checks

```
Series coefficients a1 to a6: 1/2, -1/8, 1/144, 1/1152, 11/172800, -1/230400
Front constant from 3 terms: 1.618080
Front constant from 4 terms: 1.616244
Front constant from 6 terms: 1.616119
g at surface: 0.38286870
Bound on omitted series terms: 3.6e-13
Front constant, series: 1.6161254
Front constant, inward integration: 1.6161254
Front constant, time evolution: 1.6158
Front ratio when time grows fourfold: 1.9973
Largest profile difference C/Cs: 0.00011
Surface slope du/deta: -0.443748
Edge slope du/deta: -0.808063
Uptake factor, series: 0.887497
Uptake factor, time evolution: 0.88750
First moment, time evolution: 0.50000
Surface diffusivity, rough input: 7.0e-10 cm2/s
Surface water, rough input: 3.0e+19 cm^-3
Equivalent OH content: 770 ppm by mass
Temperature: 1273.15 K
Time: 3600 s
Length sqrt(Ds*t): 15.875 um
Front depth: 25.655 um = 25655 nm
Front speed at final time: 12.828 um/h
Water uptake: 4.227e+16 molecules/cm2
C/Cs at 5 um: 0.8503
C/Cs at 10 um: 0.6798
C/Cs at 15 um: 0.4874
C/Cs at 20 um: 0.2722
C/Cs at 25 um: 0.0331
Constant-D C/Cs at front depth: 0.2531
Reaction constant, rough input: 0.20
Molecular share at surface: 1.325 %
Molecular diffusivity: 2.677e-08 cm2/s
Front with molecular share: 25.929 um
Half depth, local equilibrium: 14.737 um
Half depth, 0.04 s capture: 14.730 um
Assumed capture time: 1.0 s
Molecular tail length, formula: 1.636 um
Molecular tail length, simulation: 1.635 um
C/Cs at ideal front, 1 s capture: 0.0416
10% depth, ideal: 23.652 um
10% depth, 1 s capture: 23.713 um
Residual water, assumed C/Cs: 0.010
5% depth, dry glass: 24.663 um
5% depth, residual water: 25.183 um
Activation energy, rough input: 0.80 eV
Depth change for +10 K: 2.88 %
Plate thickness: 1.0 mm
Time for opposing fronts to meet: 379.8 h
```
